# The acoustic plasmon of two parallel graphene sheets: verification in Python

```python
"""
Result under test: two parallel sheets with conductivity i*D/omega, a distance
d apart in vacuum, carry a nonretarded mode with opposite sheet charges and
    omega^2 = D*q*(1-exp(-q*d))/(2*eps0),
which tends to omega = v*q, v = sqrt(D*d/(2*eps0)), when q*d is small.
D: Drude weight (S/s); q: in-plane wavevector; time factor exp(-i*omega*t).
The program also tests and sizes corrections: retardation, loss, nonlocal
response, temperature, interband polarization, dielectric surroundings.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.optimize import brentq
from scipy.special import expit

e, hbar, eps0, c = const.e, const.hbar, const.epsilon_0, const.c


def poisson_sheets(x, eps_gap=1.0, eps_out=1.0):
    """Finite elements in z, lengths in units of d, x = q*d.
    Returns P with phi_i = (d/eps0)*sum_j P_ij*rho_j, and the share of field
    energy in the gap for opposite sheet charges."""
    n_out, n_gap = 4000, 400
    outer = np.linspace(0.0, 20.0 / x, n_out + 1)
    z = np.concatenate((-outer[:0:-1], np.linspace(0, 1, n_gap + 1),
                        1 + outer[1:]))
    h = np.diff(z)
    eps = np.full(h.size, eps_out)
    eps[n_out:n_out + n_gap] = eps_gap
    band = np.zeros((2, z.size))
    own = eps / h + eps * x**2 * h / 3
    band[0, :-1] += own
    band[0, 1:] += own
    band[1, :-1] = -eps / h + eps * x**2 * h / 6
    sheets = [n_out, n_out + n_gap]
    load = np.zeros((z.size, 2))
    load[sheets, [0, 1]] = 1.0
    phi = solveh_banded(band, load, lower=True)
    odd = phi[:, 0] - phi[:, 1]
    left, right = odd[:-1], odd[1:]
    energy = eps * ((right - left)**2 / h
                    + x**2 * h * (left**2 + left * right + right**2) / 3)
    share = energy[n_out:n_out + n_gap].sum() / energy.sum()
    return phi[sheets, :], share


def mode_ratio(x):
    """Derived acoustic frequency divided by v*q."""
    return np.sqrt(-np.expm1(-x) / x)


# Both modes, charge signs, bounds and energy share against Poisson's equation
for x in (0.01, 0.1, 0.5, 1.5):
    P, share = poisson_sheets(x)
    values, vectors = np.linalg.eigh((P + P.T) / 2)
    found = np.sqrt(2 * values)
    assert abs(found[0] / mode_ratio(x) - 1) < 1e-5
    assert abs(found[1] / np.sqrt((1 + np.exp(-x)) / x) - 1) < 1e-5
    assert vectors[0, 0] * vectors[1, 0] < 0 < vectors[0, 1] * vectors[1, 1]
    assert np.sqrt(1 - x / 2) < found[0] < 1
    assert abs(share - (1 + np.exp(-x)) / 2) < 1e-4
P, _ = poisson_sheets(0.01)
small_ratio = np.sqrt(2 * np.linalg.eigvalsh((P + P.T) / 2)[0])
assert abs((1 - small_ratio) / (0.01 / 4) - 1) < 0.01


def dielectric_ratio(x, eps_gap, eps_out):
    """Acoustic frequency over v*q, v being the vacuum value."""
    return np.sqrt(2 / (x * (eps_out + eps_gap / np.tanh(x / 2))))


for x, eg, eo in ((0.1, 1.0, 4.0), (0.7, 2.5, 4.0), (0.002, 2.5, 4.0)):
    P, _ = poisson_sheets(x, eg, eo)
    found = np.sqrt(2 * np.linalg.eigvalsh((P + P.T) / 2)[0])
    assert abs(found / dielectric_ratio(x, eg, eo) - 1) < 1e-5
# last case: with unbounded outer media, the gap medium alone sets the speed limit
assert abs(found * np.sqrt(2.5) - 1) < 2e-3

# Example inputs
fermi_eV, gap, x_ex, temperature = 0.3, 10e-9, 0.1, 300.0
v_fermi, mobility, barrier_eV, eps_outer = 1.0e6, 1.0, 4.5, 4.0
D = e**2 * fermi_eV * e / (np.pi * hbar**2)
density = (fermi_eV * e / (hbar * v_fermi))**2 / np.pi
v = np.sqrt(D * gap / (2 * eps0))
q = x_ex / gap
omega_linear = v * q
omega = omega_linear * mode_ratio(x_ex)
omega_optical = np.sqrt(D * q * (1 + np.exp(-x_ex)) / (2 * eps0))
to_meV = 1e3 * hbar / e


def maxwell_determinant(w, wavevector, weight, distance):
    """TM magnetic field matched at both sheets; zero at a bound mode."""
    kappa = np.sqrt(wavevector**2 - (w / c)**2)
    t = np.exp(-kappa * distance)
    g = weight * kappa / (w**2 * eps0)
    return np.linalg.det(np.array([[1, 1, -t, 0], [0, -t, 1, 1],
                                   [g - 1, 1, t, 0], [0, -t, -1, 1 - g]]))


omega_maxwell = brentq(maxwell_determinant, 0.8 * omega, 1.2 * omega,
                       args=(q, D, gap), xtol=1e-3, rtol=1e-13)
retardation = omega_maxwell / omega - 1
assert abs(retardation) < 2e-4
# A very wide gap makes v comparable with c, so the formula could fail
wide = 1e4 * gap
v_wide, q_wide = np.sqrt(D * wide / (2 * eps0)), 1e-4 / wide
predicted = v_wide * q_wide / np.sqrt(1 + (v_wide / c)**2)
root = brentq(maxwell_determinant, 0.8 * predicted, 1.08 * predicted,
              args=(q_wide, D, wide), xtol=1e-3, rtol=1e-13)
assert v_wide > c and abs(root / predicted - 1) < 1e-4


def damped_modes(x, g):
    """Complex frequencies over v*q from the equations of motion, g=gamma/(v*q)."""
    P, _ = poisson_sheets(x)
    one, zero = np.eye(2), np.zeros((2, 2))
    motion = np.block([[zero, -1j * one], [-2j * P, -g * one]])
    return 1j * np.linalg.eigvals(motion)


tau = mobility * fermi_eV / v_fermi**2
gamma = 1 / tau
for g in (gamma / omega_linear, 1.0):
    modes = damped_modes(x_ex, g)
    found = min(modes[modes.real > 1e-6], key=lambda w: w.real)
    formula = np.sqrt(mode_ratio(x_ex)**2 - g**2 / 4) - 0.5j * g
    assert abs(found - formula) < 2e-5
assert np.sum(abs(damped_modes(x_ex, 1.8).real) < 1e-6) == 0
assert np.sum(abs(damped_modes(x_ex, 2.2).real) < 1e-6) == 2
loss_shift = np.sqrt(1 - (gamma / (2 * omega))**2) - 1


def nonlocal_speed(s2):
    """Speed over v_fermi; s2 = squared local speed over v_fermi squared."""
    a = 1 / (2 * s2)
    return (1 + a) / np.sqrt(a * (2 + a))


cosine = np.cos(2 * np.pi * np.arange(4000) / 4000)
s2 = (v / v_fermi)**2
for value in (s2, s2 / 10, s2 * mode_ratio(x_ex)**2):
    root = brentq(lambda u: 2 * value * np.mean(cosine / (u - cosine)) - 1,
                  1.01, 100.0)
    assert abs(root / nonlocal_speed(value) - 1) < 1e-8
    assert root > 1
assert abs(nonlocal_speed(1e4) / 100 - 1) < 1e-4
nonlocal_10 = nonlocal_speed(s2) / np.sqrt(s2) - 1
nonlocal_1 = nonlocal_speed(s2 / 10) / np.sqrt(s2 / 10) - 1
omega_combined = q * v_fermi * nonlocal_speed(s2 * mode_ratio(x_ex)**2)
gap_fermi = 2 * eps0 * v_fermi**2 / D

# Temperature at fixed carrier density; energies in units of the Fermi energy
t = const.k * temperature / (fermi_eV * e)


def excess_density(mu):
    return quad(lambda E: E * (expit((mu - E) / t) - expit(-(mu + E) / t)),
                0, 1 + 40 * t, points=[mu], epsabs=1e-11)[0] - 0.5


mu = brentq(excess_density, 0.5, 1.2)
weight_ratio = quad(lambda E: abs(E) * expit((E - mu) / t)
                    * expit((mu - E) / t) / t,
                    mu - 40 * t, mu + 40 * t, points=[0, mu],
                    epsabs=1e-11, limit=200)[0]
assert abs(weight_ratio - (1 - np.pi**2 * t**2 / 6)) < 2e-4
thermal_shift = np.sqrt(weight_ratio) - 1


def interband(w):
    """Interband reactive conductivity over D/omega, w = hbar*omega/E_F."""
    return -w / 4 * np.log((2 + w) / (2 - w))


w_ex = hbar * omega / (fermi_eV * e)
for w in (w_ex, 1.0):
    integral = quad(lambda E: 1 / (E**2 - w**2), 2, np.inf)[0]
    assert abs(-w**2 / 2 * integral - interband(w)) < 1e-8
interband_shift = np.sqrt(1 + interband(w_ex)) - 1
outer_shift = dielectric_ratio(x_ex, 1.0, eps_outer) / mode_ratio(x_ex) - 1
tunnel_exponent = 2 * gap * np.sqrt(2 * const.m_e * barrier_eV * e) / hbar
assert tunnel_exponent > 50


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Fermi energy", fermi_eV, "eV")
show("gap d", gap * 1e9, "nm")
show("q d", x_ex)
show("wavevector q", q * 1e-9, "1/nm")
show("temperature", temperature, "K")
show("Fermi velocity (rough)", v_fermi, "m/s")
show("mobility", mobility * 1e4, "cm2/Vs", 5)
show("Drude weight D", D, "S/s")
show("carrier density", density * 1e-4, "1/cm2")
show("acoustic speed v", v, "m/s")
show("v / c", v / c)
show("v / Fermi velocity", v / v_fermi)
show("acoustic energy, linear law", omega_linear * to_meV, "meV")
show("acoustic energy, full q d", omega * to_meV, "meV")
show("optical mode energy, Drude only", omega_optical * to_meV, "meV")
show("thermal energy kT", const.k * temperature / e * 1e3, "meV")
show("full / linear frequency", mode_ratio(x_ex), "", 5)
show("1 - q d/4", 1 - x_ex / 4, "", 5)
show("lower bound of ratio", np.sqrt(1 - x_ex / 2), "", 5)
show("field energy in gap", 50 * (1 + np.exp(-x_ex)), "%")
print("Relative frequency shifts from neglected effects:")
show("finite q d", 100 * (mode_ratio(x_ex) - 1), "%", 3)
show("retardation", 100 * retardation, "%", 3)
show("scattering loss", 100 * loss_shift, "%", 3)
show("nonlocal response, 10 nm gap", 100 * nonlocal_10, "%", 3)
show("nonlocal response, 1 nm gap", 100 * nonlocal_1, "%", 3)
show("thermal smearing", 100 * thermal_shift, "%", 3)
show("interband polarization", 100 * interband_shift, "%", 3)
show("outer relative permittivity", eps_outer)
show("outer dielectric", 100 * outer_shift, "%", 3)
show("energy, full q d and nonlocal", omega_combined * to_meV, "meV")
show("gap where v = Fermi velocity", gap_fermi * 1e9, "nm", 3)
show("scattering time", tau * 1e12, "ps", 3)
show("omega times scattering time", omega * tau, "", 3)
show("least q for oscillation, linear law", gamma / (2 * v) * 1e-9, "1/nm", 3)
show("tunnel barrier (rough)", barrier_eV, "eV")
show("tunnelling exponent 2 kappa d", tunnel_exponent, "", 3)
print("verified")
```

It prints:

```
Fermi energy: 0.3 eV
gap d: 10 nm
q d: 0.1
wavevector q: 0.01 1/nm
temperature: 300 K
Fermi velocity (rough): 1e+06 m/s
mobility: 10000 cm2/Vs
Drude weight D: 3.531e+10 S/s
carrier density: 6.612e+12 1/cm2
acoustic speed v: 4.466e+06 m/s
v / c: 0.0149
v / Fermi velocity: 4.466
acoustic energy, linear law: 29.39 meV
acoustic energy, full q d: 28.67 meV
optical mode energy, Drude only: 128.3 meV
thermal energy kT: 25.85 meV
full / linear frequency: 0.97551
1 - q d/4: 0.975
lower bound of ratio: 0.97468
field energy in gap: 95.24 %
Relative frequency shifts from neglected effects:
finite q d: -2.45 %
retardation: -0.0103 %
scattering loss: -0.0732 %
nonlocal response, 10 nm gap: 1.87 %
nonlocal response, 1 nm gap: 17.9 %
thermal smearing: -0.616 %
interband polarization: -0.114 %
outer relative permittivity: 4
outer dielectric: -6.45 %
energy, full q d and nonlocal: 29.24 meV
gap where v = Fermi velocity: 0.501 nm
scattering time: 0.3 ps
omega times scattering time: 13.1
least q for oscillation, linear law: 0.000373 1/nm
tunnel barrier (rough): 4.5 eV
tunnelling exponent 2 kappa d: 217
verified
```
